# Why particle removal does not mirror Widom insertion in hard-core systems

**Q:** I want the excess chemical potential of a dense liquid from molecular dynamics. Widom insertion wastes its trials, because nearly every random position overlaps something. So I will run $N+1$ particles, delete one on paper in each snapshot, and average the inverse Boltzmann factor. The deleted particle always sits in a good place. Surely this is the same formula read backwards?

**A:** It is the same formula only under a condition, which shows once the integration domain is written down. Take classical particles at fixed volume $V$ and inverse temperature $\beta=1/k_BT$. In first-principles dynamics these are the nuclei, moving on the electronic ground-state energy surface, with the energies of the isolated atoms subtracted. Momenta factor out, leaving the configuration integral over labelled positions,

$$Z(N)=\int dr^N e^{-\beta U_N}.$$

Let $\Delta U=U_{N+1}-U_N$ be the energy of one tagged particle at position $t$ with the other $N$. The excess chemical potential $\mu$ is defined by

$$e^{-\beta\mu}=\frac{Z(N+1)}{V\,Z(N)} .$$

The factor $V$ removes the ideal-gas part. For insertion, $t$ is uniform in $V$, so

$$\langle e^{-\beta\Delta U}\rangle_N=\frac{\int dr^N\!\int dt\,e^{-\beta U_N}e^{-\beta\Delta U}}{V Z(N)}=e^{-\beta\mu}.$$

A hard overlap has $\Delta U=\infty$ and contributes zero to both the average and $Z(N+1)$, so nothing is lost.

**Q:** And for removal the two exponentials cancel.

**A:** They cancel where $\Delta U$ is finite. Where it is infinite, the $(N+1)$-particle system has no weight, and that region never enters the average. Call the finite region $D$:

$$\langle e^{+\beta\Delta U}\rangle_{N+1}=\frac{\int_D dr^N dt\,e^{-\beta U_N-\beta\Delta U}e^{+\beta\Delta U}}{Z(N+1)}=\frac{\int_D dr^N dt\,e^{-\beta U_N}}{Z(N+1)} .$$

The last numerator is $V Z(N)$ times the probability $A$ that a random insertion into the $N$-particle system has finite $\Delta U$. Hence

$$\langle e^{+\beta\Delta U}\rangle_{N+1}=A\,e^{\beta\mu}.$$

Your formula needs $A=1$. For pure hard cores $\Delta U$ is either zero or infinite, so the insertion average is itself the probability of no overlap: $A=e^{-\beta\mu}$. The removal average is then $e^{-\beta\mu}e^{\beta\mu}=1$, and it reports $\mu=0$ at every density.

**Q:** That could be an oddity of infinite energies. Real repulsion is finite, so $A=1$ and I am safe.

**A:** The formula is then correct, but we must ask which configurations carry the average. Let $P_N(u)$ and $P_{N+1}(u)$ be the probability densities of $\Delta U=u$ in the two systems. For finite $u$,

$$P_{N+1}(u)=\frac{\int dr^N dt\,e^{-\beta U_N-\beta\Delta U}\,\delta(\Delta U-u)}{Z(N+1)}=e^{-\beta u}\,\frac{V Z(N)}{Z(N+1)}\,P_N(u)=e^{\beta\mu-\beta u}P_N(u).$$

Multiply by the quantity you average:

$$e^{\beta u}P_{N+1}(u)=e^{\beta\mu}P_N(u).$$

So a class of configurations contributes to the removal average in proportion to its probability in the $N$-particle system, with a random test position. You sample the other distribution. If most random insertions overlap, most of your average comes from overlaps, which your run suppresses by $e^{-\beta u}$.

**Q:** Can you show this in a model where the answer is known?

**A:** Put $N$ hard rods of length $\sigma$ on a ring of length $L$. Rod 1 can be anywhere, giving a factor $L$. The others can follow it in $(N-1)!$ orders. For each order the $N$ gaps are non-negative and add up to $F=L-N\sigma$, a region of volume $F^{N-1}/(N-1)!$. The factorials cancel:

$$Z(N)=L(L-N\sigma)^{N-1}.$$

With $V=L$, the probability $p_0$ that a random insertion of an identical rod overlaps nothing is

$$p_0=\frac{Z(N+1)}{L\,Z(N)}=\frac{(L-(N+1)\sigma)^N}{L(L-N\sigma)^{N-1}}=\frac{F-\sigma}{L}\left(1-\frac{\sigma}{F}\right)^{N-1}.$$

Take $N=21$ and $L=30\sigma$, so $F=9\sigma$ and the packing fraction is $\eta=N\sigma/L=0.700$. Then

$$p_0=\frac{8}{30}\left(\frac{8}{9}\right)^{20}=0.02529,\qquad \mu=-k_BT\ln p_0=3.677\,k_BT.$$

For a large system at fixed $\eta$, the prefactor tends to $1-\eta$. Since $(N-1)\sigma/F\to\eta/(1-\eta)$, the power tends to $e^{-\eta/(1-\eta)}$. Thus

$$\beta\mu\to-\ln(1-\eta)+\frac{\eta}{1-\eta},$$

which is 3.537 here. The difference of 0.14 is the finite size of the ring. At low density the limit becomes $\beta\mu\approx2\eta$. Removal still gives zero: the absolute error is small, but it is the whole of $\mu$.

**Q:** Now give me a finite core, so that my formula is legitimate.

**A:** Keep the $N$ rods hard among themselves, but let the tagged rod penetrate them at a cost $\varepsilon>0$ per overlapped rod. An overlapped rod has its centre within $\sigma$ of the tagged centre, in an open window of length $2\sigma$. Three centres spaced by at least $\sigma$ do not fit there, so the overlap number $k$ is 0, 1 or 2.

Let $p_k$ be its probability for a random insertion. Each rod is overlapped with probability $2\sigma/L$, so the mean overlap number is $2N\sigma/L=2\eta$. Therefore

$$p_0+p_1+p_2=1,\qquad p_1+2p_2=2\eta .$$

Subtracting the first equation from the second gives $p_2-p_0=2\eta-1$. Hence

$$p_2=2\eta-1+p_0,\qquad p_1=1-p_0-p_2=2-2\eta-2p_0 .$$

The numbers are $p_1=0.549$ and $p_2=0.425$. Insertion gives

$$e^{-\beta\mu}=p_0+p_1e^{-\beta\varepsilon}+p_2e^{-2\beta\varepsilon},$$

and in the system you simulate the overlap probabilities are

$$q_k=p_k\,e^{\beta\mu-k\beta\varepsilon}.$$

The share of the removal average due to overlaps is $p_1+p_2=1-p_0=0.975$, whatever the finite height $\varepsilon$. Overlaps dominate here because $p_0<1/2$. In a dilute system $p_0$ is near one, and they do not.

**Q:** If the core is low, I will see those overlaps.

**A:** Yes, and removal then works. For $\varepsilon=2\,k_BT$, the formula gives $\mu=2.231\,k_BT$, with $q_1=0.692$ and $q_2=0.0725$. I sampled this system by a Markov chain. Each sweep redraws every hard rod uniformly between its hard neighbours, then proposes a uniform random position for the tagged rod. Moves are accepted according to the Boltzmann factor of the tagged rod's overlaps. The run had 2000 independent rings and 400 recorded sweeps each, after 150 discarded sweeps. Removal gave $2.232\,k_BT$.

**Q:** How fast does it deteriorate as the core rises?

**A:** Compare the relative variance of one sample, the variance divided by the squared mean. For insertion it is

$$v_{\rm ins}=\frac{\sum_k p_k e^{-2k\beta\varepsilon}}{e^{-2\beta\mu}}-1 .$$

For removal the mean is $e^{\beta\mu}$, and the second moment is $\sum_k q_k e^{2k\beta\varepsilon}=e^{\beta\mu}\sum_k p_k e^{k\beta\varepsilon}$. Dividing by $e^{2\beta\mu}$,

$$v_{\rm rem}=e^{-\beta\mu}\sum_k p_k e^{k\beta\varepsilon}-1 .$$

For a high core $e^{-\beta\mu}\to p_0$. Then $v_{\rm ins}\to1/p_0-1$, while $v_{\rm rem}$ grows as $p_0p_2e^{2\beta\varepsilon}$.

With $n$ independent samples the relative error of the average is $\sqrt{v/n}$, so a 10% error needs $n=100\,v$. That is roughly $0.1\,k_BT$ in $\mu$.

- At $\varepsilon=2\,k_BT$, insertion needs about 210 samples and removal about 190. Removal is slightly better.
- At $\varepsilon=10\,k_BT$, insertion needs about 3,800 and removal about $5\times10^8$.

**Q:** I would notice such noise. The running average would jump about.

**A:** It need not jump in the run you have. At $\varepsilon=10\,k_BT$ the single overlaps have $q_1=9.9\times10^{-4}$, but the double overlaps have $q_2=3.5\times10^{-8}$. A run long enough for the first and too short for the second settles near

$$q_0+q_1e^{\beta\varepsilon}=e^{\beta\mu}(p_0+p_1).$$

The correct value is $\mu=3.676\,k_BT$. This false plateau lies at

$$3.676+\ln(0.025+0.549)=3.12$$

in units of $k_BT$.

I recorded $1.6\times10^6$ samples from 4000 rings with the same kind of chain. They contained 1418 single overlaps and no double ones; the expected numbers were 1577 and 0.06. The average was therefore

$$\left(1-\frac{1418}{1.6\times10^6}\right)+\frac{1418}{1.6\times10^6}\,e^{10}\approx1.0+19.5=20.5,$$

or $\mu=3.02\,k_BT$. This is $0.66\,k_BT$ below the correct value. Of that, $0.55\,k_BT$ comes from the missing double overlaps and the rest from the shortage of single ones. Successive sweeps are correlated, which may explain a shortage larger than independent counting would suggest; I did not measure the correlation time.

One double overlap would have added $e^{20}/(1.6\times10^6)\approx300$ to an average whose correct value is about 40. The estimate is too low until the rare event occurs, then far too high. The scatter within a run that has not met the event cannot reveal this.

**Q:** Then let the core become infinite. The exact removal average tends to $1/p_0$, yet you said it equals one.

**A:** Both are right, because the limit and the average do not commute. At finite height each overlap class contributes

$$q_k e^{k\beta\varepsilon}=p_k e^{\beta\mu}.$$

As $\varepsilon$ grows, $q_k$ vanishes and its factor $e^{k\beta\varepsilon}$ diverges, but their product stays finite. At infinite height the class is absent from the domain, and its contribution is zero. Only $k=0$ is left, with $q_0=1$ and $\Delta U=0$.

The hard-core run shows this: the average is 1.0000 and the estimate of $\mu$ is zero, against $3.677\,k_BT$. Every sample is identical, so the statistical error bar is zero too. A longer run cannot help, since the missing configurations have zero probability.

**Q:** My atoms have neither a flat core nor a hard one. Their repulsion rises smoothly and diverges only when two particles coincide.

**A:** Coincidence has zero volume, so $A=1$ and the removal identity holds. The variance is another matter. By the distribution identity,

$$\langle e^{2\beta\Delta U}\rangle_{N+1}=e^{\beta\mu}\langle e^{\beta\Delta U}\rangle_N .$$

On the right, a random test position lies at distance $r$ from some particle with a weight proportional to $r^2dr$. If the repulsion rises as $b/r^a$ with $a,b>0$, the average contains

$$\int_0 r^2\,e^{\beta b/r^a}\,dr=\infty .$$

The mean is finite but the variance is infinite, so the usual $1/\sqrt n$ error bar has no basis. This includes the Coulomb repulsion of bare nuclei, with $a=1$.

**Q:** What if there is attraction outside a hard core? Then $\Delta U$ varies, and removal returns something other than one.

**A:** It returns a number that looks plausible and is still short by the factor $A$. Take three rods on a ring of length $6\sigma$. Each pair has a hard core of length $\sigma$ and an energy $-1\,k_BT$ for centre distances between $\sigma$ and $1.5\sigma$. I generated both ensembles by placing rods at random and keeping each placement with a probability proportional to its Boltzmann factor.

Inserting the third rod into the two-rod system gave an average of 0.804, so $\mu=0.218\,k_BT$. Removing it from the three-rod system gave 0.497, which would mean $\mu=-0.698\,k_BT$: even the sign is wrong. The fraction of insertions without a core overlap was $A=0.400$. Dividing by it repairs the result:

$$\ln\frac{0.497}{0.400}\approx0.22 .$$

But $A$ is a property of the smaller system, and I found it there by insertion trials. For pure hard cores, finding $A$ in this way is already the whole insertion calculation.

**Q:** Could I combine my removal data with insertion data, instead of choosing one?

**A:** Yes. For any bounded weight $w(\Delta U)$, the distribution identity gives

$$\langle w\,e^{-\beta\Delta U}\rangle_N=e^{-\beta\mu}\langle w\rangle_{N+1}.$$

Hard overlaps contribute zero to both sides. Let $f(x)=1/(1+e^x)$ and choose $w=f(c-\beta\Delta U)$, with $c$ a number. Since $f(x)=e^{-x}f(-x)$,

$$f(\beta\Delta U-c)=e^{c-\beta\Delta U}f(c-\beta\Delta U)=e^{c}\,w\,e^{-\beta\Delta U}.$$

Averaging over the $N$-particle system,

$$\langle f(\beta\Delta U-c)\rangle_N=e^{c-\beta\mu}\langle f(c-\beta\Delta U)\rangle_{N+1}.$$

The two averages are equal when $c=\beta\mu$, so one varies $c$ until they agree. This is Bennett's acceptance ratio, here with equal weight for the two ensembles. Because $f$ lies between zero and one, a rare overlap no longer enters with an enormous factor. The same $\varepsilon=10\,k_BT$ removal run, combined with 800,000 insertions, gives $3.673\,k_BT$ against the correct 3.676. With so high a core, though, nearly all the information comes from the insertions; the removal run no longer spoils the answer, but it does not improve it either. The insertions alone give 3.676, and the noisy count of single overlaps in the removal run is what pulls the combined value down to 3.673.

**Q:** Does that rescue hard cores as well?

**A:** It gives the right answer, but removal adds no information. In the larger system $\Delta U=0$ always; in the smaller one $\Delta U=0$ with probability $p_0$ and infinite otherwise. The condition becomes $p_0f(-c)=f(c)$. Since $f(c)/f(-c)=e^{-c}$, it gives $c=-\ln p_0$, which is the insertion result.

**Q:** So a hard-core run with $N+1$ particles knows nothing about $\mu$?

**A:** The energies $\Delta U$ know nothing, but the positions do. Remove the tagged rod and ask where its centre could have been. Let $\ell$ be the total length open to it, with the others held fixed. The remaining rods are not distributed as in an ordinary $N$-rod system: integrating over the tagged position has weighted each arrangement by $\ell$. Arrangements without a cavity are absent, and roomy ones are favoured. Averaging $L/\ell$ undoes that weight:

$$\left\langle\frac{L}{\ell}\right\rangle_{N+1}=\frac{1}{Z(N+1)}\int_{\ell>0}dr^N e^{-\beta U_N}\int_{\rm open}dt\,\frac{L}{\ell}=\frac{L\,Z(N)}{Z(N+1)}\,C=C\,e^{\beta\mu}.$$

The inner integral equals $L$ because the open length is $\ell$. Here $C$ is the probability that the $N$-rod system has at least one cavity, that is, a gap longer than $\sigma$.

**Q:** Then you have replaced one missing factor by another.

**A:** By a much milder one. $A$ asks whether one random point is free; $C$ asks whether there is room anywhere. For the rods, require $j$ chosen gaps to exceed $\sigma$ and subtract $\sigma$ from each. The gaps left over add up to $F-j\sigma$, so the probability is $(1-j\sigma/F)^{N-1}$, or zero if $j\sigma>F$. Inclusion and exclusion give

$$C=\sum_{j\ge1,\;j\sigma<F}(-1)^{j+1}\binom Nj\left(1-\frac{j\sigma}{F}\right)^{N-1}=0.968 .$$

In a large system $C\to1$. To see this, let $m$ be the number of cavities, with mean $\bar m=N(1-\sigma/F)^{N-1}$, which grows in proportion to $N$ at fixed density. Because $1-2x\le(1-x)^2$, the mean number of ordered pairs of cavities is at most $\bar m^2$. The variance of $m$ is therefore at most $\bar m$, and Chebyshev's inequality gives a probability of no cavity of at most $\bar m/\bar m^2=1/\bar m$, which tends to zero. Large here means $\bar m\gg1$, and $\bar m\approx N e^{-\eta/(1-\eta)}$ falls quickly with density. For the same 21 rods the formula gives $C\approx0.29$ at $\eta=0.80$ and $C\approx0.04$ at $\eta=0.85$; at $\eta=0.9$ about 8000 rods are needed for $\bar m\approx1$. A dense three-dimensional liquid in a cell of some tens of atoms can likewise lack a cavity in most snapshots. Then $C$, though still far larger than $A$, cannot be set to one and must be measured in the $N$-particle system.

The hard-core run gave $\langle L/\ell\rangle=38.2$, so

$$\mu=k_BT\ln\frac{38.2}{0.968}=3.675\,k_BT,$$

against the exact 3.677. Setting $C=1$ would have given $3.64\,k_BT$.

**Q:** Is there a catch?

**A:** Small cavities. The second moment of $L/\ell$ in the larger system is $C\,e^{\beta\mu}$ times the average of $L/\ell$ over those $N$-rod arrangements that have $\ell>0$. On this ring one gap can exceed $\sigma$ by any small amount while all the others stay below $\sigma$, so the density of $\ell$ does not vanish at $\ell=0$. The integral $\int_0 d\ell/\ell$ then diverges logarithmically. The mean exists, but its error bar needs care. Even so, this uses what a hard-core removal run does contain, the sizes of its cavities, whereas the average you proposed uses an energy that is zero in every snapshot.
